# Oxygen vacancy energy limits in HfSiO4 by linear programming

Suppose that the lowest formation energy of an oxygen vacancy in HfSiO4 is sought by letting both hafnium and silicon be as abundant as in their elemental solids. With the model energies used below, this puts the oxygen chemical potential at $-21.5/4=-5.375$ eV relative to O2 and the vacancy energy at $6.0-5.375=0.625$ eV. But under these conditions HfO2 would precipitate and the silicate would not be in equilibrium. The correct lower limit is 1.20 eV. At 1300 K, where $k_BT=0.112$ eV, the difference of 0.575 eV changes the Boltzmann factor of the vacancy by a factor of about 170. The limits have to come from all competing phases together.

## What varies in the vacancy energy

Removing a neutral oxygen atom from a crystal and handing it to a reservoir costs

$$E=E_V+\mu_O-E_{\rm bulk},$$

where $E_V$ and $E_{\rm bulk}$ are the energies of the same supercell with and without the vacancy. Let $e_O$ be half the energy of an O2 molecule, and write $\mu_O=e_O+z$. Then

$$E=E_0+z,\qquad E_0=E_V-E_{\rm bulk}+e_O .$$

$E_0$ is a property of the defect, while $z$ describes the surroundings. A lower $z$ means more reducing conditions and cheaper vacancies. The zircon structure of HfSiO4 has one type of oxygen site, so one $E_0$ suffices for the crystal. The energies are static ones, without vibrations, until temperature is introduced below.

## A tiny case: SiO2

Let $y$ be the silicon potential relative to elemental silicon, and take the formation energy of SiO2 as $-9.4$ eV per formula unit. If SiO2 is present in equilibrium, exchanging one formula unit with the reservoirs costs nothing:

$$y+2z=-9.4\ {\rm eV}.$$

Silicon must not precipitate, so $y\le0$. O2 must not form at its reference state, so $z\le0$. Solving the equality for $z$ gives

$$z=\frac{-9.4-y}{2}\ge-4.7\ {\rm eV}.$$

The allowed set is the segment $-4.7\le z\le0$. Its two ends are the points where SiO2 coexists with silicon and with O2. A linear function on a segment takes its extremes at the ends, so a vacancy in SiO2 would have energies between $E_0-4.7$ eV and $E_0$, with the $E_0$ of that oxide.

A third element turns the segment into a polygon, and the ends into corners.

## The constraints for HfSiO4

Let $x$ be the hafnium potential relative to hafnium metal. The formation energies per formula unit are $H_T$ for HfSiO4, $H_h$ for HfO2, $H_s$ for SiO2 and $H_{ab}$ for the silicide Hf$_a$Si$_b$. The presence of the silicate requires

$$x+y+4z=H_T .$$

Forming one unit of a competing phase from the reservoirs costs its formation energy minus the potentials of the atoms used. This cost must not be negative, or the phase would precipitate. Hence

$$x\le0,\quad y\le0,\quad z\le0,$$

$$x+2z\le H_h,\qquad y+2z\le H_s,\qquad ax+by\le H_{ab}.$$

Minimising and maximising $z$ under these conditions is a linear program.

The equality removes one variable. Define

$$d=H_h+H_s-H_T,$$

the energy by which the silicate is more stable than its two oxides, and measure the distance from SiO2 precipitation by $t$:

$$y+2z=H_s-t .$$

Subtracting this from the equality gives

$$x+2z=H_T-H_s+t=H_h-d+t .$$

The SiO2 condition is now $t\ge0$ and the HfO2 condition is $t\le d$. If $d<0$, no $t$ satisfies both: the silicate decomposes into its oxides and the linear program has no solution.

For an oxygen-free phase, insert $x=H_h-d+t-2z$ and $y=H_s-t-2z$ into $ax+by\le H_{ab}$:

$$a(H_h-d+t)+b(H_s-t)-2(a+b)z\le H_{ab}.$$

Moving the $z$ term to the right and dividing by the positive number $2(a+b)$ gives

$$z\ge\frac{a(H_h-d+t)+b(H_s-t)-H_{ab}}{2(a+b)} .$$

The elements are included as $(a,b)=(1,0)$ and $(0,1)$ with $H_{ab}=0$. Every oxygen-free phase is therefore a straight floor under $z$.

## The polygon by hand

The rough round model values are $H_T=-21.5$, $H_h=-11.9$, $H_s=-9.4$ eV and $E_0=6.0$ eV. The silicides have $-2.0$ eV (HfSi2), $-1.5$ eV (HfSi), $-6.8$ eV (Hf5Si4), $-3.7$ eV (Hf3Si2) and $-2.0$ eV (Hf2Si) per formula unit. The window is

$$d=-11.9-9.4+21.5=0.20\ {\rm eV}.$$

The floors, in eV, are

- Si: $-4.70-t/2$
- HfSi2: $-4.82-t/6$
- HfSi: $-5.00$
- Hf5Si4: $-5.07+t/18$
- Hf3Si2: $-5.14+t/10$
- Hf2Si: $-5.27+t/6$
- Hf: $-6.05+t/2$

For $0\le t\le0.20$ eV the silicon floor is the highest, so in this model no silicide touches the polygon. The corners in $(t,z)$ are $(0,0)$, $(0.20,0)$, $(0.20,-4.80)$ and $(0,-4.70)$ eV. The lowest one has

$$x=-11.9+9.6=-2.30\ {\rm eV},\qquad y=0,\qquad z=-4.80\ {\rm eV}.$$

There HfSiO4 coexists with HfO2 and silicon. The vacancy energy thus runs from

$$E_{\min}=6.0-4.8=1.20\ {\rm eV}\quad\text{to}\quad E_{\max}=6.00\ {\rm eV}.$$

The same polygon serves the cation vacancies, whose energies shift with $x$ and $y$. Here $x$ runs from $-12.10$ to $-2.30$ eV and $y$ from $-9.60$ to 0 eV. Since $x$ never reaches zero, hafnium metal cannot coexist with the silicate in this model. The corner with the cheapest oxygen vacancies is also the one with the costliest hafnium vacancies.

## The general algorithm

1. Compute $d$. If it is negative, report that the silicate is unstable.
2. Write the boundary lines $t=0$, $t=d$, $z=0$ and one floor for each oxygen-free phase.
3. Intersect every pair of non-parallel lines.
4. Keep the intersections that satisfy all inequalities. If none remains, report an empty region.
5. Evaluate the wanted potential at the remaining points and take its smallest and largest values.

The region is bounded: $t$ lies between 0 and $d$, $z$ lies below 0, and the hafnium floor bounds it from below. To see why corners suffice, start from any allowed point that is not a corner. It can be moved both ways along some straight line. Choose the sense in which the objective does not increase, and move until another boundary is met. After at most two such moves the point is a corner, with an objective no larger than at the start. Reversing the sign of the objective gives the maximum.

With five silicides there are ten lines and 45 pairs. Rational arithmetic decides without rounding whether a corner lies on a further boundary, which matters when three phases become limiting together.

The procedure was compared with a general linear-programming solver in the original variables $x,y,z$ for 200 random sets of energies. Both found the same 49 empty regions, all of them cases with $d<0$, and, within numerical tolerance, the same limits in the others. In 130 sets a silicide took part in the reaction that sets the lower limit.

## When HfO2 and silicon set the lower limit

Write the equality as $(x+2z)+y+2z=H_T$. Then

$$2z=H_T-(x+2z)-y\ge H_T-H_h,$$

because $x+2z\le H_h$ and $y\le0$. So in every case

$$z\ge\frac{H_T-H_h}{2},$$

which is $(-21.5+11.9)/2=-4.80$ eV here. The bound is reached if and only if $x+2z=H_h$ and $y=0$ are allowed together. At that corner $x=H_h-2z=2H_h-H_T$, and a silicide leaves the corner allowed if

$$a(2H_h-H_T)\le H_{ab}.$$

The SiO2 condition there is $H_T-H_h\le H_s$, or $d\ge0$. The elemental conditions also require $2H_h\le H_T$ and $H_T\le H_h$, and both hold for these numbers.

For HfSi2 the threshold is $2H_h-H_T=-2.30$ eV. The condition has a chemical meaning. The reaction

$$2\,{\rm HfO_2}+3\,{\rm Si}\rightarrow{\rm HfSiO_4}+{\rm HfSi_2}$$

has energy $H_T+H_{\rm HfSi_2}-2H_h$, which must not be negative. In the model it is $+0.30$ eV, so HfO2 and silicon can coexist without forming the disilicide by this route.

Now make HfSi2 more stable, at $-2.6$ eV, with all other energies held fixed. The reaction becomes exothermic and the old corner is lost. Doubling the silicate equality and grouping terms gives

$$2H_T=(x+2y)+(x+2z)+6z .$$

The first bracket is at most $H_{\rm HfSi_2}$ and the second at most $H_h$, so

$$z\ge\frac{2H_T-H_h-H_{\rm HfSi_2}}{6}=\frac{-43.0+11.9+2.6}{6}=-4.75\ {\rm eV}.$$

Equality requires $x=-2.40$ and $y=-0.10$ eV, which satisfies all other constraints. The minimum vacancy energy rises only from 1.20 to 1.25 eV. The disilicide was stabilised by 0.6 eV, but just the last 0.3 eV lies beyond the threshold, and it enters with a factor of $1/6$.

The upper limit is simpler. If $z=0$ is allowed, it is the maximum because of $z\le0$, and $E_{\max}=E_0$. For $z=0$ the model gives $x\le-11.9$ and $y\le-9.4$ eV, far below what any of the silicides needs.

## A reaction that certifies the minimum

Consider any balanced reduction that releases one oxygen atom,

$$\nu\,{\rm HfSiO_4}\rightarrow\sum_k\lambda_kP_k+{\rm O},\qquad\lambda_k\ge0,$$

where $P_k$ are competing phases with formation energies $H_k$. With the released atom counted at the O2 reference, its energy is

$$R=\sum_k\lambda_kH_k-\nu H_T .$$

At any allowed set of potentials, $H_k$ is at least the sum of the potentials of the atoms in $P_k$. By atom balance, the potentials of all atoms in the products $P_k$ add up to $\nu H_T-z$. Therefore

$$R\ge(\nu H_T-z)-\nu H_T=-z,\qquad\text{so}\qquad z\ge-R .$$

Each reduction gives a lower bound on $z$, and the cheapest one gives the best bound. Here it is

$$\tfrac12{\rm HfSiO_4}\rightarrow\tfrac12{\rm HfO_2}+\tfrac12{\rm Si}+{\rm O},$$

with $R=(-11.9+21.5)/2=4.80$ eV. Its bound coincides with an allowed corner, so the two prove each other optimal.

This agreement is general for a non-empty region. At the minimising corner, no small move permitted by the touching constraints can lower $z$. If the direction of falling $z$ were not a non-negative combination of the outward normals of these constraints, within the plane of the silicate equality, a line through the origin would separate it from their cone and supply such a move. The coefficients of the combination are the $\lambda_k$ of a balanced reaction. Its phases all touch at the corner, so every inequality above becomes an equality.

The minimum vacancy energy is therefore

$$E_{\min}=E_0-R_{\min}.$$

It is positive only if making an isolated vacancy costs more than reducing the compound by one oxygen atom.

The coefficients are also sensitivities while the same corner remains optimal. Raising $H_T$ by 0.1 eV raises $z_{\min}$ by 0.05 eV, and raising $H_h$ by the same amount lowers it by 0.05 eV. Small changes of $H_s$ or $H_{\rm HfSi_2}$ have no effect.

An error in the computed energy of O2 behaves differently at the two limits. If the reference is too high by $\epsilon$ per atom, $E_0$ rises by $\epsilon$, $H_T$ falls by $4\epsilon$ and $H_h$ falls by $2\epsilon$. Then $z_{\min}=(H_T-H_h)/2$ falls by $\epsilon$, and $E_{\min}$ is unchanged. For $\epsilon=0.3$ eV, $E_{\max}$ moves by 0.30 eV. By atom balance, $R$ rises by $\epsilon$ for every reduction whose products $P_k$ do not include O2 itself, so the cancellation does not depend on which of these reductions is the cheapest.

## What an anneal does to the limits

At 1300 K in 1 Torr of O2, the ideal-gas potential is $-1.81$ eV per oxygen atom, measured from the static energy and so including the zero-point vibration of the molecule (0.05 eV per atom). Let every oxygen atom in every solid carry the same vibrational free energy, $F_O=3k_BT\ln[2\sinh(\hbar\omega/2k_BT)]=-0.21$ eV for three oscillators of energy $\hbar\omega=60$ meV, and let the vacancy leave the other vibrations unchanged. Removing an atom removes $F_O$, so the vacancy free energy in this gas is

$$G=E_0-F_O+z=6.0+0.21-1.81=4.40\ {\rm eV}.$$

At the reducing corner, HfSiO4 has two more oxygen atoms than HfO2. The limit of $2z$ shifts by $2F_O$, with the hafnium and silicon terms cancelling if they too are the same in all solids. Thus $z$ shifts by $F_O$, the vacancy term shifts by $-F_O$, and $G$ stays at 1.20 eV.

For a fraction $f$ of vacant sites, minimising $fG+k_BT[f\ln f+(1-f)\ln(1-f)]$ gives $f/(1-f)=e^{-G/k_BT}$, or $f\approx e^{-G/k_BT}$ when $f$ is small. With $6.2\times10^{22}$ oxygen sites per cm$^3$, the neutral density is $1.4\times10^{18}$ cm$^{-3}$ at the reducing corner and $5.4\times10^5$ cm$^{-3}$ in 1 Torr of O2. The corner corresponds to an O2 pressure of $1.5\times10^{-25}$ Torr. It should be read as contact with silicon and HfO2, not as a vacuum setting. The opposite limit $z=0$ is also out of reach of a gas at this temperature: it would formally need about $10^{14}$ Torr of ideal O2, and at 1 bar $G$ is 4.77 eV.

## Comparison with a real gate stack

The oxide energies and the anneal temperature are of the size met in hafnium-based gate stacks. The silicide energies, $E_0$ and the defect parameters below are rough choices, and the disilicide lies close enough to its threshold that the model does not settle which phase limits a real film. Another strong assumption is that of neutral vacancies in a crystal. If the 2+/0 level lies 0.5 eV above the Fermi level, the doubly charged state is lower by $2\times0.5=1.0$ eV. Gate-stack silicates are often amorphous, and a Gaussian spread $\sigma=0.3$ eV of site energies lowers the effective formation energy by $\sigma^2/(2k_BT)=0.40$ eV, as long as vacancies remain rare even among the low-energy sites that dominate the average. The polygon, however, is that of the crystal: a silicate lying more than $d=0.20$ eV per formula unit above the crystal has no stability region against the crystalline oxides, and 1.20 eV is then only a borrowed starting value. If it is kept and the charged state has the same spread, the same formula gives $1.20-1.0-0.40=-0.20$ eV. This negative value is not a usable formation energy. For these assumed inputs the Boltzmann average and the fixed Fermi level both fail. With at most one vacancy per site, the spread lowers a mean of 0.20 eV by only about 0.10 eV. The charge of the vacancies also shifts the potential: in a film 2 to 4 nm thick with dielectric constant 12 and both faces held at this Fermi level, a Poisson–Boltzmann estimate starting from 0.20 eV gives a rise of about 0.3 V and a vacant fraction of order $10^{-3}$ at mid-film. The limited number of sites, the space charge and vacancy interactions must therefore be included.

Three other effects concern the polygon itself. An entropy loss of $1.8\,k_B$ per formula unit on forming the silicate from its oxides would close the window $d$ at 1300 K. The estimated SiO pressure at the reducing corner is $4\times10^{-3}$ Torr, so a pumped chamber can carry silicon away and the corner is not held without a supply. A hafnium suboxide Hf6O with a rough formation energy of $-6.0$ eV misses the corner by 12.6 eV per formula unit and leaves the minimum unchanged. The SiO estimate uses a formation energy of $-1.0$ eV, a bond length of 0.151 nm, a vibration of 1200 cm$^{-1}$ and three 40 meV oscillators per silicon atom in the solid. The SiO and O2 pressures at the corner are good only to about a factor of two: tabulated Si, SiO2 and SiO data, shifted to the same corner, give about $2\times10^{-3}$ and $7\times10^{-26}$ Torr.

## Table of computed values

```
INPUTS (rough model values)
H HfSiO4: -21.5 eV per formula unit
H HfO2: -11.9 eV per formula unit
H SiO2: -9.4 eV per formula unit
H HfSi2: -2.0 eV per formula unit
H HfSi: -1.5 eV per formula unit
H Hf5Si4: -6.8 eV per formula unit
H Hf3Si2: -3.7 eV per formula unit
H Hf2Si: -2.0 eV per formula unit
E0, vacancy against O2: 6.0 eV
RESULTS
silicate window d: 0.20 eV
vertex x, y, z: -2.30, 0.00, -4.80 eV
vertex x, y, z: -2.70, 0.00, -4.70 eV
vertex x, y, z: -12.10, -9.40, 0.00 eV
vertex x, y, z: -11.90, -9.60, 0.00 eV
range of Hf potential: -12.10 to -2.30 eV
range of Si potential: -9.60 to 0.00 eV
range of O potential: -4.80 to 0.00 eV
minimum vacancy energy: 1.20 eV
maximum vacancy energy: 6.00 eV
best reduction: 0.50 HfSiO4 -> 0.50 HfO2 + 0.50 Si + O
its energy: 4.80 eV per O
HfSi2 threshold: -2.30 eV per formula unit
2HfO2+3Si -> HfSiO4+HfSi2: 0.30 eV
HfSi2 at -2.6 eV: z_min -4.750 eV, E_min 1.250 eV
d z_min / d H(HfSiO4): 0.50
d z_min / d H(HfO2): -0.50
d z_min / d H(SiO2): 0.00
d z_min / d H(HfSi2): 0.00
O2 reference error 0.3 eV: E_min moves 0.00, E_max 0.30 eV
random sets: 200, empty 49, silicide-limited 130
NEGLECTED EFFECTS
anneal: 1300 K, O2 1 Torr, kT 0.112 eV
O2 gas potential: -1.81 eV per O
oscillators O, Si: 60, 40 meV
vibrational free energy O, Si: -0.21, -0.34 eV per atom
vacancy free energy in this O2: 4.40 eV
vacancy free energy at reducing limit: 1.20 eV
O2 pressure at reducing limit: 1.5e-25 Torr
SiO: H -1.0 eV, pressure at that limit 4.1e-03 Torr
oxygen sites: 16 per 0.26 nm^3, 6.2e+22 cm^-3
neutral density at reducing limit: 1.4e+18 cm^-3
neutral density in this O2: 5.4e+05 cm^-3
Hf6O: H -6.0 eV, margin 12.6 eV
entropy loss closing window: 1.8 k_B per formula unit
2+/0 level above Fermi level: 0.5 eV, lowering 1.0 eV
site spread 0.3 eV: effective lowering 0.40 eV
E_min after charge and disorder: -0.20 eV
```
